Intrinsic–extrinsic knee in the ionic conductivity of a doped Schottky crystal

A crystal MX of singly charged ions conducts by means of its vacancies. Heat creates vacancies in pairs, and a divalent dopant adds cation vacancies. In a plot of ln(σT) against 1/T the two sources give two ranges of different slope, joined by a knee. This page derives the vacancy fractions, both slopes and the knee temperature, first for cation vacancies alone and then with mobile anion vacancies. The last section applies the results to a model of hot KBr.

1. Premises and conventions

- The crystal has the rock salt structure with cubic lattice constant a. The cation and anion sublattices have N sites each.
- The intrinsic defects are Schottky pairs: one vacant cation site and one vacant anion site, with the removed ions placed at the surface.
- N_d cation sites carry a divalent dopant ion. All other ions are singly charged.
- Site fractions are x_v = n_v/N for cation vacancies, x_a = n_a/N for anion vacancies and c = N_d/N for the dopant, with 0 < c < 1.
- Defects do not interact and do not form complexes. They are in equilibrium at fixed temperature and pressure.
- The Gibbs energy of forming one pair, without the entropy of arrangement, is g_S = h_S − T s_S. Here h_S > 0, and h_S and s_S do not depend on T.
- Current is carried by vacancies. A vacancy jumps to each of its 12 nearest sites of the same sublattice, all taken as occupied by host ions. Successive jumps are independent.
- The jump rate to one given neighbour is w_c for a cation vacancy and w_a for an anion vacancy:
  w_c = ν exp(s_c/k) exp(−h_c/kT)
  w_a = ν exp(s_a/k) exp(−h_a/kT)
  The attempt frequency ν, the migration entropies s_c, s_a and the migration enthalpies h_c, h_a do not depend on T. Neither does a.
- k is the Boltzmann constant, e the elementary charge and ln the natural logarithm. In ln(σT) the product stands for its numerical value in fixed units.

The fraction c is held constant along the temperature axis. If N_K is the number of host cations, then N = N_K + N_d + n_v, so c = (1 − x_v) N_d/(N_K + N_d). Constant c at a fixed content of dopant therefore means that 1 − x_v is replaced by 1.

2. Mass action for the Schottky pair

The cation sublattice can be arranged in

Ω_c = N!/(n_v! N_d! N_K!)

ways. Forming one pair moves a cation to the surface. The number of ions is unchanged, while the number of vacancies and the number of sites each grow by one. The number of arrangements is thus multiplied by

(N + 1)/(n_v + 1) → N/n_v = 1/x_v for large N and n_v.

The same count on the anion sublattice gives the factor 1/x_a. The total change of Gibbs energy on forming one pair is therefore

ΔG = g_S − kT ln[1/(x_v x_a)] = g_S + kT ln(x_v x_a).

In equilibrium G is at its minimum, so ΔG = 0 and

x_v x_a = K_S, with K_S = exp(−g_S/kT) = exp(s_S/k) exp(−h_S/kT).   (1)

The dopant does not appear in (1), because N_d! cancels in the ratio.

3. Electroneutrality and the vacancy fractions

The positive charge is e(N_K + 2N_d), and the negative charge has magnitude e(N − n_a). With N_K = N − n_v − N_d, neutrality reads

N − n_v + N_d = N − n_a.

Division by N gives

x_v = x_a + c.   (2)

Each dopant ion thus needs one cation vacancy beyond those balanced by anion vacancies.

Inserting x_a = K_S/x_v from (1) into (2) and multiplying by x_v gives

x_v² − c x_v − K_S = 0.

The product of the two roots is −K_S < 0, so one root is positive and one negative. A site fraction cannot be negative, hence

x_v = c/2 + √(c²/4 + K_S),
x_a = x_v − c = −c/2 + √(c²/4 + K_S).   (3)

Two limits follow:

- Intrinsic, c ≪ √K_S: x_v → √K_S and x_a → √K_S.
- Extrinsic, c ≫ √K_S: x_v → c and x_a = K_S/x_v → K_S/c.

4. From jumps to conductivity

Let an electric field F point along a cube axis, called x. The 12 jump vectors within one sublattice have length a/√2. Four of them have x component +a/2, four have −a/2 and four have 0.

A cation vacancy has effective charge −e and an anion vacancy +e. In both cases the force has magnitude eF. For a jump along the force the saddle point lies halfway, at a distance a/4 along x, so the barrier falls by eFa/4. For a jump against the force it rises by the same amount. With y = eFa/(4kT) and w the jump rate without field, the drift speed along the force is

v = 4 (a/2) w [exp(y) − exp(−y)].

For y ≪ 1 the bracket becomes 2y, and

v = 4 a w y = e a² w F/(kT).   (4)

The cubic cell holds four sites of each sublattice, so the density of cation vacancies is 4x_v/a³. Cation vacancies drift against the field and carry negative charge, while anion vacancies drift along the field and carry positive charge. Both currents therefore point along the field. Multiplying density, charge magnitude and v/F gives

σ = σ_c + σ_a = [4e²/(a kT)] (x_v w_c + x_a w_a).   (5)

The factor 1/T in (5) is the reason for plotting σT: the product then depends on temperature through x_v, x_a and the jump rates alone.

5. Slopes when cation vacancies carry the current

Set w_a = 0 for this section and the next. Equation (5) becomes

σ_c T = B x_v exp(−h_c/kT), with B = (4e²ν/(ak)) exp(s_c/k).

To obtain the slope at any temperature, differentiate (1) and (2) at fixed c. From (2), dx_v = dx_a. From (1),

x_a dx_v + x_v dx_a = dK_S, so (x_v + x_a) dx_v = K_S d ln K_S.

Dividing by x_v and using K_S/x_v = x_a gives

d ln x_v = f d ln K_S, with f = x_a/(x_v + x_a) = ½ [1 − c/√(c² + 4K_S)].   (6)

Since d ln K_S/d(1/T) = −h_S/k, the slope is

d ln(σ_c T)/d(1/T) = −(h_c + f h_S)/k.   (7)

The fraction f lies between 0 and 1/2 and grows with K_S, hence with temperature. Its limits give the two ranges:

- Intrinsic, f → 1/2: slope −(h_S/2 + h_c)/k.
- Extrinsic, f → 0: slope −h_c/k.

The factor 1/2 arises because the formation enthalpy of a pair is shared between two vacancies of equal number.

6. The knee temperature for cation vacancies

The two limiting lines are

intrinsic: ln(σ_c T) = ln B + s_S/(2k) − (h_S/2 + h_c)/(kT)
extrinsic: ln(σ_c T) = ln B + ln c − h_c/(kT)

At their crossing B and h_c cancel, which leaves √K_S = c, or

s_S/(2k) − h_S/(2kT_k) = ln c.

Multiplying by 2k and solving for the temperature gives

T_k = h_S/(s_S − 2k ln c).   (8)

This requires s_S > 2k ln c, which holds for every c < 1 if s_S ≥ 0. The migration parameters of the cation vacancy do not enter T_k. A larger c makes −2k ln c smaller and so raises T_k.

The conductivity itself does not pass through the crossing point. At T_k equation (3) with K_S = c² gives

x_v = c (1 + √5)/2,

so σ_c lies above the crossing of the lines by a factor of 1.62. By (6), f at this point is 0.276, between the two limits.

7. Anion vacancies added

Now restore w_a and define the ratio of jump rates

r(T) = w_a/w_c = exp[(s_a − s_c)/k] exp[−(h_a − h_c)/kT].

Take h_a ≥ h_c, so that r does not fall as T rises. The share of the current carried by anion vacancies is

t_a = σ_a/σ = r x_a/(x_v + r x_a), and t_c = 1 − t_a.

From (2), d ln x_a = dx_v/x_a, and the step that led to (6) gives d ln x_a = (1 − f) d ln K_S. The logarithmic derivative of a sum is the mean of the logarithmic derivatives of its terms, weighted by their shares. Hence

d ln(σT)/d(1/T) = −W/k,
W = t_c (h_c + f h_S) + t_a [h_a + (1 − f) h_S].   (9)

In the extrinsic range x_v ≥ c gives σ_a/σ_c = r K_S/x_v² ≤ r K_S/c². This bound varies as exp[−(h_S + h_a − h_c)/kT] and vanishes as T falls. Both t_a and f then vanish, and W → h_c. The extrinsic slope is the same as before.

In the intrinsic range x_v = x_a, so f = 1/2 and t_a = r/(1 + r). Equation (9) becomes

W_i = h_S/2 + (h_c + r h_a)/(1 + r).   (10)

The migration enthalpy in the intrinsic slope is now a weighted mean. If h_a > h_c, r rises with T, so W_i rises too and the intrinsic plot is curved.

A reading of the slopes that ignores anion vacancies would take 2(W_i − h_c) as the formation enthalpy. By (10) it would obtain

h_app = 2(W_i − h_c) = h_S + 2 (h_a − h_c) r/(1 + r),   (11)

which exceeds h_S whenever h_a > h_c.

8. The knee of the total conductivity

Because the intrinsic plot may be curved, define the knee T_k′ as the crossing of two curves: the total conductivity of the undoped crystal, and the extrinsic line c w_c. Their common prefactor cancels, and

√K_S (w_c + w_a) = c w_c, or √K_S (1 + r) = c at T = T_k′.   (12)

Taking logarithms and solving as in section 6 gives

T_k′ = h_S/{s_S − 2k ln c + 2k ln[1 + r(T_k′)]}.   (13)

The unknown stands on both sides, so (13) is solved numerically. One solution exists, as follows. The function

φ(T) = ½ ln K_S + ln(1 + r) − ln c

rises with T, because K_S rises and r does not fall. It tends to −∞ as T → 0. At T_k it equals ln(1 + r) > 0. It therefore has one zero, and this zero lies below T_k. Mobile anion vacancies shift the knee to lower temperature: they raise the intrinsic curve and leave the extrinsic line in place.

For r → 0 equation (13) returns to (8).

9. Illustration: KBr near melting

The lattice constant is a = 6.6 Å at 300 K (compiled value listed by Wikipedia), used here at all temperatures. The dopant fraction is set to c = 10⁻⁵. The other parameters are assumed, so the results belong to a model of KBr:

- assumed melting temperature 1000 K
- assumed pair formation: h_S = 2.5 eV, s_S = 10 k
- assumed cation vacancy migration: h_c = 0.7 eV, s_c = 2 k
- assumed anion vacancy migration: h_a = 0.9 eV, s_a = 4 k
- assumed attempt frequency for both: ν = 3 × 10¹² s⁻¹

Step 1, vacancies. At T = 980 K, which is 20 K below the assumed melting temperature, equation (1) gives K_S = 3.06 × 10⁻⁹ and √K_S = 5.54 × 10⁻⁵. This exceeds c, so the crystal is on the intrinsic side of T_k. Equation (3) gives x_v = 6.06 × 10⁻⁵ and x_a = 5.06 × 10⁻⁵.

Step 2, conductivity. The ratio of jump rates is r = 0.692. The two parts of (5) are σ_c = 0.00388 S/m and σ_a = 0.00224 S/m. Their sum is σ = 0.00612 S/m, of which anion vacancies carry the share t_a = 0.366.

Step 3, comparison with a cooler crystal. The same formulas at 700 K give the second column:

quantity | 980 K | 700 K
x_v | 6.06 × 10⁻⁵ | 1.00 × 10⁻⁵
x_a | 5.06 × 10⁻⁵ | 2.21 × 10⁻⁹
σ in S/m | 0.00612 | 3.26 × 10⁻⁵
t_a | 0.366 | 5.92 × 10⁻⁵
W in eV | 1.99 | 0.701

At the lower temperature the anion share is below one thousandth, and W is within one hundredth of h_c. The model crystal is then in its extrinsic range.

Step 4, intrinsic slope. For the undoped model crystal at 980 K, equation (10) gives W_i = 2.03 eV. With cation vacancies alone it would be h_S/2 + h_c = 1.95 eV. Ignoring the anion vacancies would, by (11), give an apparent formation enthalpy of 2.66 eV in place of the assumed 2.5 eV.

Step 5, knee. Equation (8) gives T_k = 878 K for the cation part. The numerical solution of (13) gives T_k′ = 858 K for the total conductivity, where r = 0.493. In this model the anion vacancies lower the knee by 20.8 K.